# Choosing the tolerance in symmetry detection for a polar hafnia cell: a numerical check

```python
"""Tolerance-dependent space-group detection for a model polar hafnia cell.

Result under test: integer lattice maps W and species-preserving atom
permutations p accepted within a tolerance form a group whenever no residual
lies between that tolerance and twice it. Without this gap they may fail.
A: lattice vectors as columns (angstrom); frac: fractional positions;
strain s(W): largest |log singular value| of A W A^-1;
residual r(W,p): RMS atom mismatch after the best translation (angstrom).
A polar distortion Q odd under a parent operation (W,p) gives
r(W,p) = 2 |Q| / sqrt(N); at large |Q| another p can give a lower residual.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import linear_sum_assignment

IMAGES = np.array(list(itertools.product((-1, 0, 1), repeat=3)))


def lattice_operations(A, eta):
    """All integer maps with logarithmic strain at most eta."""
    inverse = np.linalg.inv(A)
    lengths = np.linalg.norm(A, axis=0)
    reach = lengths.max() * np.exp(eta)
    limits = np.floor(reach * np.linalg.norm(inverse, axis=1) + 1e-9).astype(int)
    vectors = np.array([v for v in itertools.product(
        *[range(-m, m + 1) for m in limits]) if any(v)])
    sizes = np.linalg.norm(vectors @ A.T, axis=1)
    columns = [vectors[np.abs(np.log(sizes / size)) <= eta + 1e-12]
               for size in lengths]
    result = []
    for triple in itertools.product(*columns):
        W = np.column_stack(triple)
        if abs(abs(np.linalg.det(W)) - 1) > 1e-6:
            continue
        sigma = np.linalg.svd(A @ W @ inverse, compute_uv=False)
        strain = np.abs(np.log(sigma)).max()
        if strain <= eta + 1e-12:
            result.append((W, strain))
    return result


def averaged_frame(A, maps):
    """Cartesian frame of the metric averaged over the lattice maps."""
    G = A.T @ A
    mean_metric = np.mean([W.T @ G @ W for W in maps], axis=0)
    return np.linalg.cholesky(mean_metric).T


def nearest_differences(targets, points, frame):
    diff = targets[None, :, :] - points[:, None, :]
    diff = diff - np.round(diff)
    trial = diff[:, :, None, :] + IMAGES
    squared = np.sum((trial @ frame.T) ** 2, axis=-1)
    best = squared.argmin(axis=-1)
    vectors = np.take_along_axis(trial, best[:, :, None, None], axis=2)[:, :, 0]
    return vectors, squared.min(axis=-1)


def atom_operations(frac, species, maps, frame):
    """Dictionary (W, permutation) -> (RMS residual, translation)."""
    anchor = int(np.where(species == 72)[0][0])
    alike = species[:, None] == species[None, :]
    rows = np.arange(len(frac))
    found = {}
    for W in maps:
        for target in np.where(species == 72)[0]:
            w = frac[target] - W @ frac[anchor]
            for _ in range(30):
                vectors, squared = nearest_differences(frac, frac @ W.T + w, frame)
                perm = linear_sum_assignment(np.where(alike, squared, 1e6))[1]
                delta = vectors[rows, perm]
                shift = delta.mean(axis=0)
                w = w + shift
                if np.linalg.norm(shift) < 1e-12:
                    break
            delta = (delta - shift) @ frame.T
            rms = np.sqrt(np.mean(np.sum(delta ** 2, axis=1)))
            key = (tuple(int(v) for v in W.ravel()), tuple(int(v) for v in perm))
            if key not in found or rms < found[key][0]:
                found[key] = (rms, w % 1.0)
    return found


def multiply(g, h):
    W = np.array(g[0]).reshape(3, 3) @ np.array(h[0]).reshape(3, 3)
    return (tuple(int(v) for v in W.ravel()), tuple(g[1][i] for i in h[1]))


def is_closed(keys):
    members = set(keys)
    return all(multiply(g, h) in members for g in members for h in members)


def accepted(operations, eps):
    return [key for key, value in operations.items() if value[0] <= eps + 1e-12]


def has_gap(values, tol):
    return not any(tol + 1e-12 < v <= 2 * tol for v in values)


def word(flag):
    return "group" if flag else "not a group"


# Rough, rounded model of polar orthorhombic hafnia and its nonpolar parent.
A_ref = np.diag([5.25, 5.00, 5.05])
polar_sites = np.array([[.03, .27, .25], [.36, .07, .11], [.23, .54, .00]])
parent_sites = np.array([[.03, .27, .25], [.36, .07, .25], [.25, .54, .00]])
species = np.array([72] * 4 + [8] * 8)
charge = np.where(species == 72, 4.0, -2.0)
N = len(species)


def path_cell(amount):
    """Straight path: 0 is the nonpolar parent, 1 the polar cell."""
    atoms = []
    for x, y, z in parent_sites + amount * (polar_sites - parent_sites):
        atoms += [[x, y, z], [-x, -y, z + .5], [x + .5, -y, z],
                  [.5 - x, y, z + .5]]
    return np.array(atoms)


reference = path_cell(1.0)
print("Lattice lengths a, b, c (A):", *np.diag(A_ref))

# Spring network at rest in the reference cell.
stiffness, cutoff = 5.0, 3.9
bond_i, bond_j, bond_vectors = [], [], []
for i, j in itertools.product(range(N), repeat=2):
    raw = reference[j] - reference[i]
    raw = raw - np.round(raw)
    for image in IMAGES:
        vector = A_ref @ (raw + image)
        if i != j and np.linalg.norm(vector) < cutoff:
            bond_i.append(i)
            bond_j.append(j)
            bond_vectors.append(vector)
bond_vectors = np.array(bond_vectors)
rest = np.linalg.norm(bond_vectors, axis=1)


def energy_forces(disp):
    vectors = bond_vectors + disp[bond_j] - disp[bond_i]
    length = np.linalg.norm(vectors, axis=1)
    pull = stiffness * ((length - rest) / length)[:, None] * vectors
    forces = np.zeros((N, 3))
    np.add.at(forces, bond_i, pull)
    return 0.25 * stiffness * np.sum((length - rest) ** 2), forces


rng = np.random.default_rng(7)
disp = rng.normal(0, 0.05, (N, 3))
disp -= disp.mean(axis=0)
direction = rng.normal(size=(N, 3))
h = 1e-5
slope = (energy_forces(disp + h * direction)[0]
         - energy_forces(disp - h * direction)[0]) / (2 * h)
assert abs(slope + np.sum(energy_forces(disp)[1] * direction)) < 1e-6

hessian = np.zeros((3 * N, 3 * N))
h = 1e-4
for m in range(3 * N):
    step = np.zeros(3 * N)
    step[m] = h
    step = step.reshape(N, 3)
    hessian[:, m] = -(energy_forces(step)[1] - energy_forces(-step)[1]).ravel() / (2 * h)
hessian = (hessian + hessian.T) / 2
curvature = np.linalg.eigvalsh(hessian)
assert np.sum(curvature < 1e-3) == 3
soft, hard = curvature[3], curvature[-1]
print(f"Spring stiffness (eV/A^2): {stiffness:.1f}; pair cutoff (A): {cutoff:.1f}")
print(f"Softest, hardest curvature (eV/A^2): {soft:.3f}, {hard:.2f}")

# A small symmetric strain represents the lattice part of an unfinished cell
# relaxation; the atoms are relaxed below without their response to this strain.
cell_error = 1e-4 * np.array([[2, 3, -1], [3, -1, 2], [-1, 2, 1]])
A = (np.eye(3) + cell_error) @ A_ref
lattice_all = lattice_operations(A, 0.12)
strains = [s for _, s in lattice_all]
print("Largest residual cell-strain component:", f"{np.abs(cell_error).max():.1e}")
lattice_counts = {}
for eta in (1e-4, 5.5e-4, 2e-3, 2e-2, 4.3e-2, 6e-2):
    subset = [W for W, s in lattice_all if s <= eta]
    members = {tuple(W.ravel()) for W in subset}
    closed = all(tuple((V @ W).ravel()) in members for V in subset for W in subset)
    gap = has_gap(strains, eta)
    assert closed or not gap
    lattice_counts[eta] = (len(subset), closed)
    print(f"Strain tol {100*eta:.3f}%: {len(subset)} maps, {word(closed)}, gap {gap}")
assert lattice_counts[2e-3] == (8, True)
assert lattice_counts[4.3e-2] == (24, False)
assert lattice_counts[6e-2] == (48, True)

maps8 = [W for W, s in lattice_all if s <= 2e-3]
frame8 = averaged_frame(A, maps8)
to_frac = np.linalg.inv(A_ref).T

# Relax and connect the remaining forces to the symmetry residual.
for limit in (0.1, 0.01, 0.001):
    for _ in range(100000):
        forces = energy_forces(disp)[1]
        if np.linalg.norm(forces, axis=1).max() <= limit:
            break
        disp = disp + forces / hard
    else:
        raise AssertionError("relaxation did not converge")
    trial = reference + disp @ to_frac
    operations = atom_operations(trial, species, maps8, frame8)
    true_ops = accepted(operations, 0.2)
    assert len(true_ops) == 4
    worst = max(operations[key][0] for key in true_ops)
    bound = 2 * np.linalg.norm(forces) / (soft * np.sqrt(N))
    assert worst <= 1.05 * bound
    print(f"Force limit {limit:.3f} eV/A: residual {worst:.6f} A, bound {bound:.6f} A")
    if limit == 0.01:
        relaxed, relaxed_ops, relaxed_disp = trial, operations, disp.copy()

# Range in which the seeded atom search is guaranteed to be complete.
squared = nearest_differences(relaxed, relaxed, frame8)[1]
alike = (species[:, None] == species[None, :]) & ~np.eye(N, dtype=bool)
like_distance = np.sqrt(squared[alike].min())
complete = like_distance / (2 * np.sqrt(2 * N))
print(f"Smallest like-atom distance (A): {like_distance:.3f}")
print(f"Guaranteed-search tolerance (A): {complete:.4f}")

# Independent search: scan translations and use unconstrained nearest atoms.
grid = np.array(list(itertools.product(np.arange(12) / 12, repeat=3)))
penalty = np.where(species[:, None] == species[None, :], 0.0, 1e6)
for W in maps8:
    w = grid.copy()
    moved = relaxed @ W.T
    for _ in range(8):
        diff = relaxed[None, None] - moved[None, :, None] - w[:, None, None]
        diff -= np.round(diff)
        cost = np.sum((diff * np.diag(frame8)) ** 2, axis=-1) + penalty
        pick = cost.argmin(axis=-1)
        delta = np.take_along_axis(diff, pick[:, :, None, None], axis=2)[:, :, 0]
        w += delta.mean(axis=1)
    delta = (delta - delta.mean(axis=1, keepdims=True)) * np.diag(frame8)
    grid_best = np.sqrt(np.mean(np.sum(delta ** 2, axis=-1), axis=1)).min()
    search_best = min(v[0] for k, v in relaxed_ops.items()
                      if k[0] == tuple(W.ravel()))
    if search_best < complete:
        assert abs(grid_best - search_best) < 1e-8
    else:
        assert grid_best > complete

# The same crystal in a skewed basis, with shifted origin and shuffled atoms.
P = np.array([[1, 1, 0], [0, 1, 1], [0, 0, 1]])
order = rng.permutation(N)
skew_A = A @ P
skew_frac = ((relaxed + [.137, .291, .083]) @ np.linalg.inv(P).T)[order]
skew_maps = [W for W, _ in lattice_operations(skew_A, 2e-3)]
assert len(skew_maps) == 8
skew_ops = atom_operations(skew_frac, species[order], skew_maps,
                           averaged_frame(skew_A, skew_maps))
small = sorted(v[0] for v in relaxed_ops.values() if v[0] < complete)
skew_small = sorted(v[0] for v in skew_ops.values() if v[0] < complete)
assert np.allclose(small, skew_small, atol=1e-8, rtol=0)

# Identify the operations from their translation parts.
expected = {(1, 1, 1): (0, 0, 0), (-1, -1, 1): (0, 0, .5),
            (1, -1, 1): (.5, 0, 0), (-1, 1, 1): (0, 0, .5)}
group = accepted(relaxed_ops, 0.03)
assert len(group) == 4 and is_closed(group)
for key in sorted(group, key=lambda k: relaxed_ops[k][0]):
    W = np.array(key[0]).reshape(3, 3)
    rms, w = relaxed_ops[key]
    intrinsic = ((w + W @ w) / 2 + .01) % 1 - .01
    diagonal = tuple(int(v) for v in np.diag(W))
    assert np.allclose(intrinsic, expected[diagonal], atol=.005)
    shown = np.round(intrinsic, 3) + 0.0
    print(f"W diag {diagonal}, intrinsic {shown}, r {rms:.6f} A")
axes = np.trace(np.mean([np.array(k[0]).reshape(3, 3) for k in group], axis=0))
assert abs(axes - 1) < 1e-12
print(f"Number of polar directions: {axes:.0f}")

# Atomic tolerance scan, including an incomplete set inside the noise.
middle = (small[2] + small[3]) / 2
residuals = [v[0] for v in relaxed_ops.values()]
for eps in (1e-5, middle, .03, .1, .2, .6, .75, 1.0):
    keys = accepted(relaxed_ops, eps)
    closed = is_closed(keys)
    if 2 * eps < complete and has_gap(residuals, eps):
        assert closed
    if eps == middle:
        assert len(keys) == 3 and not closed
    print(f"Atom tol {eps:.6f} A: {len(keys)} operations, {word(closed)}")

maps48 = [W for W, s in lattice_all if s <= 6e-2]
cubic_ops = atom_operations(relaxed, species, maps48, averaged_frame(A, maps48))
for eps in (.03, .2, .75, 1.0, 1.3):
    keys = accepted(cubic_ops, eps)
    print(f"With 48 maps, tol {eps:.2f} A: {len(keys)} operations, {word(is_closed(keys))}")

# Polar amplitude and its detection threshold.
polar_disp = (reference - path_cell(0)) @ frame8.T
centered = polar_disp - polar_disp.mean(axis=0)
threshold = 2 * np.sqrt(np.mean(np.sum(centered ** 2, axis=1)))
inversion = tuple((-np.eye(3, dtype=int)).ravel())
for amount in (.05, .1, .2, .5, 1.0):
    ops = atom_operations(path_cell(amount), species, maps8, frame8)
    measured = min(v[0] for k, v in ops.items() if k[0] == inversion)
    if amount < 1:
        assert abs(measured - amount * threshold) < 1e-8
    print(f"Polar fraction {amount:.2f}: inversion residual {measured:.5f} A")
print(f"Full-amplitude formula threshold (A): {threshold:.5f}")

volume = abs(np.linalg.det(A))
to_micro = const.e / 1e-20 * 100
polarization = abs(np.sum(charge * polar_disp[:, 2])) / volume * to_micro
print(f"Formal-charge polarization (uC/cm2): {polarization:.2f}")
for eps in (.01, .03, .1):
    below = atom_operations(path_cell(.98 * eps / threshold), species, maps8, frame8)
    above = atom_operations(path_cell(1.02 * eps / threshold), species, maps8, frame8)
    assert len(accepted(below, eps)) == 8 and len(accepted(above, eps)) == 4
    print(f"Polarization hidden at {eps:.2f} A (uC/cm2): {polarization*eps/threshold:.2f}")

# A noisy, weakly polar cell tests subadditivity and both plateaus.
weak = path_cell(.1) + relaxed_disp @ to_frac
weak_ops = atom_operations(weak, species, maps8, frame8)
weak_group = accepted(weak_ops, .1)
assert len(weak_group) == 8 and is_closed(weak_group)
for g, k in itertools.product(weak_group, repeat=2):
    assert weak_ops[multiply(g, k)][0] <= weak_ops[g][0] + weak_ops[k][0] + 1e-10
weak_axes = np.trace(np.mean([np.array(k[0]).reshape(3, 3) for k in weak_group], axis=0))
assert abs(weak_axes) < 1e-12
print("Noisy 10% polar cell, operations at 0.03 and 0.10 A:",
      len(accepted(weak_ops, .03)), len(weak_group))

# Neglected thermal motion: zone-center modes of the same spring model.
temperature = 300.0
mass = np.repeat(np.where(species == 72, 178.5, 16.0), 3) * const.atomic_mass
dynamical = hessian * const.e / 1e-20 / np.sqrt(np.outer(mass, mass))
omega2, modes = np.linalg.eigh(dynamical)
omega, modes = np.sqrt(omega2[3:]), modes[:, 3:]
variance = const.hbar / (2 * omega) / np.tanh(
    const.hbar * omega / (2 * const.k * temperature))
spread = modes / np.sqrt(mass)[:, None] * 1e10
thermal_rms = np.sqrt(np.sum(spread ** 2 * variance) / N)
snapshot = (spread @ (np.sqrt(variance) * rng.normal(size=len(omega)))).reshape(N, 3)
hot_ops = atom_operations(reference + snapshot @ to_frac, species, maps8, frame8)
lowest = sorted(v[0] for v in hot_ops.values())[1]
print(f"RMS motion at {temperature:.0f} K (A): {thermal_rms:.4f}")
print(f"Thermal snapshot: {len(accepted(hot_ops, .03))} operations at 0.03 A")
print(f"Its lowest non-identity residual (A): {lowest:.4f}")

# Neglected field: linear ionic response to a field along a.
field = 3.0
force = np.zeros((N, 3))
force[:, 0] = charge * field * 1e8 * 1e-10
response = (np.linalg.pinv(hessian, rcond=1e-6) @ force.ravel()).reshape(N, 3)
field_ops = atom_operations(reference + response @ to_frac, species, maps8, frame8)
assert len(accepted(field_ops, 1e-6)) == 2
field_rms = np.sqrt(np.mean(np.sum(response ** 2, axis=1)))
print(f"RMS ionic shift at {field:.0f} MV/cm along a (A): {field_rms:.5f}")
print("Operations left by that field:", len(accepted(field_ops, 1e-6)))
print("finished without a failed check")
```

Printed output:

```
Lattice lengths a, b, c (A): 5.25 5.0 5.05
Spring stiffness (eV/A^2): 5.0; pair cutoff (A): 3.9
Softest, hardest curvature (eV/A^2): 18.069, 64.40
Largest residual cell-strain component: 3.0e-04
Strain tol 0.010%: 2 maps, group, gap True
Strain tol 0.055%: 4 maps, group, gap False
Strain tol 0.200%: 8 maps, group, gap True
Strain tol 2.000%: 16 maps, group, gap False
Strain tol 4.300%: 24 maps, not a group, gap False
Strain tol 6.000%: 48 maps, group, gap True
Force limit 0.100 eV/A: residual 0.003128 A, bound 0.006128 A
Force limit 0.010 eV/A: residual 0.000290 A, bound 0.000730 A
Force limit 0.001 eV/A: residual 0.000012 A, bound 0.000059 A
Smallest like-atom distance (A): 2.509
Guaranteed-search tolerance (A): 0.2561
W diag (1, 1, 1), intrinsic [0. 0. 0.], r 0.000000 A
W diag (-1, 1, 1), intrinsic [0.  0.  0.5], r 0.000191 A
W diag (-1, -1, 1), intrinsic [0.  0.  0.5], r 0.000247 A
W diag (1, -1, 1), intrinsic [0.5 0.  0. ], r 0.000290 A
Number of polar directions: 1
Atom tol 0.000010 A: 1 operations, group
Atom tol 0.000269 A: 3 operations, not a group
Atom tol 0.030000 A: 4 operations, group
Atom tol 0.100000 A: 4 operations, group
Atom tol 0.200000 A: 4 operations, group
Atom tol 0.600000 A: 4 operations, group
Atom tol 0.750000 A: 24 operations, not a group
Atom tol 1.000000 A: 32 operations, not a group
With 48 maps, tol 0.03 A: 4 operations, group
With 48 maps, tol 0.20 A: 4 operations, group
With 48 maps, tol 0.75 A: 134 operations, not a group
With 48 maps, tol 1.00 A: 192 operations, not a group
With 48 maps, tol 1.30 A: 192 operations, not a group
Polar fraction 0.05: inversion residual 0.03388 A
Polar fraction 0.10: inversion residual 0.06776 A
Polar fraction 0.20: inversion residual 0.13551 A
Polar fraction 0.50: inversion residual 0.33879 A
Polar fraction 1.00: inversion residual 0.65760 A
Full-amplitude formula threshold (A): 0.67757
Formal-charge polarization (uC/cm2): 68.35
Polarization hidden at 0.01 A (uC/cm2): 1.01
Polarization hidden at 0.03 A (uC/cm2): 3.03
Polarization hidden at 0.10 A (uC/cm2): 10.09
Noisy 10% polar cell, operations at 0.03 and 0.10 A: 4 8
RMS motion at 300 K (A): 0.0616
Thermal snapshot: 1 operations at 0.03 A
Its lowest non-identity residual (A): 0.0786
RMS ionic shift at 3 MV/cm along a (A): 0.00307
Operations left by that field: 2
finished without a failed check
```
